# Chemical potential of a two-dimensional electron gas at room temperature: test program

```python
# Result under test: a parabolic 2D band with total degeneracy g and mass m holds
#   n = N ln(1 + exp(mu/kT)),  so  mu = kT ln(exp(n/N) - 1),
#   N = D kT,  D = g m / (2 pi hbar^2).
# n: electrons per area, mu: chemical potential measured from the band edge,
# D: density of states, N: effective density of states, g: spin times valley.
# Internal units: eV, nm, K; masses in electron masses.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

HBAR2 = const.hbar**2 / (const.m_e * const.e) * 1e18      # eV nm^2
KB = const.k / const.e                                    # eV/K
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
PER_CM2 = 1e14                                            # nm^-2 to cm^-2

density = 1e13 / PER_CM2
mass, degeneracy, temp = 0.5, 4, 300.0
kt = KB * temp


def dos(m=mass, g=degeneracy):
    return g * m / (2 * np.pi * HBAR2)


def mu_closed(n, t=temp, m=mass, g=degeneracy):
    thermal = KB * t
    return thermal * np.log(np.expm1(n / (dos(m, g) * thermal)))


def fermi(energy, mu, t=temp):
    return expit((mu - energy) / (KB * t))


def filled(mu, t=temp, gap=np.inf):
    """Density by quadrature; a finite gap makes the band nonparabolic."""
    top = max(mu, 0.0) + 45 * KB * t
    return quad(lambda e: dos() * (1 + 2 * e / gap) * fermi(e, mu, t),
                0, top, epsabs=0, epsrel=1e-11, limit=200)[0]


def invert(n, t=temp, gap=np.inf):
    return brentq(lambda mu: filled(mu, t, gap) - n, -0.5, 1.0, xtol=1e-14)


def box_points(side, kmax):
    """Allowed wave vectors of a periodic square box."""
    top = int(np.ceil(kmax * side / (2 * np.pi)))
    k = 2 * np.pi / side * np.arange(-top, top + 1)
    return np.meshgrid(k, k)


D = dos()
N = D * kt
x = density / N
mu = mu_closed(density)
f0 = -np.expm1(-x)

# Density of states: count the box states below 0.1 eV.
test_energy, big_side = 0.1, 1000.0
kx, ky = box_points(big_side, 1.3)
count = degeneracy * np.sum(HBAR2 * (kx**2 + ky**2) / (2 * mass) < test_energy)
assert abs(count / big_side**2 / (D * test_energy) - 1) < 0.01

# Density: explicit sum of occupations over box states.
side = 100.0
kmax = np.sqrt(2 * mass * 40 * kt / HBAR2)
kx, ky = box_points(side, kmax)
band = HBAR2 * (kx**2 + ky**2) / (2 * mass)
n_box = degeneracy * np.sum(fermi(band, mu)) / side**2
assert abs(n_box / density - 1) < 1e-9

# Closed inverse against numerical inversion of the Fermi integral.
mu_numeric = invert(density)
assert abs(mu_numeric - mu) < 1e-10
assert 0.0105 < mu < 0.0115

# Leading corrections to the dilute and the degenerate limits.
low, high = 0.05, 6.0
low_error = invert(low * N) / kt - np.log(low)
high_error = invert(high * N) / kt - high
assert abs(low_error / (low / 2) - 1) < 0.01
assert abs(high_error / (-np.exp(-high)) - 1) < 0.01

# Slope and band-edge occupation.
step = 1e-3 * density
slope_numeric = (invert(density + step) - invert(density - step)) / (2 * step)
slope = 1 / (D * f0)
assert abs(slope_numeric / slope - 1) < 1e-5
assert abs(fermi(0.0, mu_numeric) - f0) < 1e-9

# Temperature at which mu meets the band edge; heating lowers mu.
t_zero = density / (D * KB * np.log(2))
t_numeric = brentq(lambda t: filled(0.0, t) - density, 100, 1000)
assert abs(t_numeric / t_zero - 1) < 1e-8
trial_mu = [invert(density, t) for t in (100, 200, 300, 400, 500)]
assert np.all(np.diff(trial_mu) < 0)

# Neglected effect: spin splitting, mu measured from the lower edge.
split = 0.003


def split_density(m):
    return 0.5 * N * (np.logaddexp(0, m / kt) + np.logaddexp(0, (m - split) / kt))


mu_split = brentq(lambda m: split_density(m) - density, -0.5, 1.0, xtol=1e-14)
n_split = 2 * np.sum(fermi(band, mu_split) + fermi(band + split, mu_split)) / side**2
assert abs(n_split / density - 1) < 1e-9

# Neglected effect: nonparabolic band, E (1 + E/gap) = hbar^2 k^2 / 2m.
gap = 1.8
mu_nonpar = invert(density, gap=gap)
bent = gap / 2 * (np.sqrt(1 + 4 * band / gap) - 1)
n_bent = degeneracy * np.sum(fermi(bent, mu_nonpar)) / side**2
assert abs(n_bent / density - 1) < 1e-8

# Neglected effect: six elliptical side valleys, one spin branch each.
side_mx, side_my, side_count = 0.6, 1.1, 6
side_mass = np.sqrt(side_mx * side_my)


def side_density(m, offset):
    return dos(side_mass, side_count) * kt * np.logaddexp(0, (m - offset) / kt)


side_results = []
for offset in (0.2, 0.1):
    m_side = brentq(lambda m: N * np.logaddexp(0, m / kt)
                    + side_density(m, offset) - density, -0.5, 1.0, xtol=1e-14)
    ellipse = offset + HBAR2 / 2 * (kx**2 / side_mx + ky**2 / side_my)
    n_ellipse = side_count * np.sum(fermi(ellipse, m_side)) / side**2
    assert abs(n_ellipse / side_density(m_side, offset) - 1) < 1e-5
    side_results.append((offset, m_side, n_ellipse / density))

# Neglected effect: screened exchange within one spin-valley species.
eps_oxide = 3.9
kappa = (1 + eps_oxide) / 2
q_screen = 2 * np.pi * COULOMB / kappa * D * f0
nodes, weights = np.polynomial.legendre.leggauss(160)
q = kmax * (nodes + 1) / 2
wq = kmax * weights / 2
n_angle = 200
angle = (np.arange(n_angle) + 0.5) * np.pi / n_angle
e_q = HBAR2 * q**2 / (2 * mass)


def exchange(k):
    distance = np.sqrt(k**2 + q[:, None]**2 - 2 * k * q[:, None] * np.cos(angle))
    potential = 2 * np.pi * COULOMB / kappa / (distance + q_screen)
    return -np.sum(wq * q * fermi(e_q, mu) * potential.mean(axis=1)) / (2 * np.pi)


sigma = np.array([exchange(k) for k in q])
edge_shift = exchange(0.0)


def exchange_density(m):
    return degeneracy * np.sum(wq * q * fermi(e_q + sigma, m)) / (2 * np.pi)


mu_exchange = brentq(lambda m: exchange_density(m) - density, -0.5, 1.0)
mu_from_edge = mu_exchange - edge_shift
probe = 0.37
gx, gy = box_points(200.0, kmax)
v_box = 2 * np.pi * COULOMB / kappa / (np.hypot(gx - probe, gy) + q_screen)
occ_box = fermi(HBAR2 * (gx**2 + gy**2) / (2 * mass), mu)
sigma_box = -np.sum(v_box * occ_box) / 200.0**2
assert abs(sigma_box / exchange(probe) - 1) < 1e-3
bohr = kappa * HBAR2 / (mass * COULOMB)
r_s = 1 / (np.sqrt(np.pi * density) * bohr)

# Field in the gate oxide that holds the charge.
field = const.e * density * 1e18 / (eps_oxide * const.epsilon_0) / 1e8
breakdown = 10.0
assert field < breakdown


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("Electron density n", f"{density * PER_CM2:.3e}", "cm^-2")
show("Mass", mass, "electron masses")
show("Total degeneracy g", degeneracy)
show("Temperature", temp, "K")
show("Thermal energy kT", f"{kt * 1e3:.3f}", "meV")
show("Density of states D", f"{D * PER_CM2:.4e}", "eV^-1 cm^-2")
show("Effective density N", f"{N * PER_CM2:.4e}", "cm^-2")
show("Ratio x = n/N", f"{x:.4f}")
show("exp(x) - 1", f"{np.expm1(x):.4f}")
show("mu/kT", f"{mu / kt:.4f}")
show("Chemical potential, closed formula", f"{mu * 1e3:.3f}", "meV")
show("Chemical potential, numerical inversion", f"{mu_numeric * 1e3:.3f}", "meV")
show("Chemical potential, converted", f"{mu * const.e / const.physical_constants['Hartree energy'][0]:.4e}", "hartree")
show("Box side for state sum", side, "nm")
show("Density from box sum", f"{n_box * PER_CM2:.6e}", "cm^-2")
show("Boltzmann estimate of mu", f"{kt * np.log(x) * 1e3:.2f}", "meV")
show("Zero-temperature estimate of mu", f"{density / D * 1e3:.2f}", "meV")
show("Density at which mu = 0, 300 K", f"{N * np.log(2) * PER_CM2:.3e}", "cm^-2")
show("Temperature at which mu = 0", f"{t_zero:.1f}", "K")
show("mu at 400 K", f"{mu_closed(density, t=400) * 1e3:.2f}", "meV")
show("Band-edge occupation f0", f"{f0:.4f}")
show("Slope dmu/dn", f"{slope * 1e3 / PER_CM2 * 1e12:.3f}", "meV per 1e12 cm^-2")
for g in (2, 8):
    show(f"mu if g were {g}", f"{mu_closed(density, g=g) * 1e3:.2f}", "meV")
for m in (0.45, 0.55):
    show(f"mu for mass {m}", f"{mu_closed(density, m=m) * 1e3:.2f}", "meV")
show("Spin splitting, rough input", f"{split * 1e3:.1f}", "meV")
show("mu from lower edge with splitting", f"{mu_split * 1e3:.2f}", "meV")
show("Gap for nonparabolicity, rough input", gap, "eV")
show("mu with nonparabolicity", f"{mu_nonpar * 1e3:.2f}", "meV")
show("Side-valley masses, rough input", f"{side_mx}, {side_my}", "electron masses")
show("Side-valley density-of-states mass", f"{side_mass:.3f}", "electron masses")
for offset, m_side, share in side_results:
    show(f"mu with side valleys {offset * 1e3:.0f} meV up", f"{m_side * 1e3:.2f}", "meV")
    show("  share of electrons in side valleys", f"{share * 100:.2f}", "%")
show("Oxide relative permittivity, rough input", eps_oxide)
show("Mean permittivity of surroundings", f"{kappa:.2f}")
show("Screening wave number", f"{q_screen:.2f}", "nm^-1")
show("Interaction parameter r_s", f"{r_s:.2f}")
show("Statically screened exchange shift of band edge, correlation left out", f"{edge_shift * 1e3:.2f}", "meV")
show("mu from shifted edge with screened exchange", f"{mu_from_edge * 1e3:.2f}", "meV")
show("Oxide field", f"{field:.2f}", "MV/cm")
show("Oxide breakdown field, rough input", breakdown, "MV/cm")
print("every check passed")
```

Output:

```
Electron density n: 1.000e+13 cm^-2
Mass: 0.5 electron masses
Total degeneracy g: 4
Temperature: 300.0 K
Thermal energy kT: 25.852 meV
Density of states D: 4.1773e+14 eV^-1 cm^-2
Effective density N: 1.0799e+13 cm^-2
Ratio x = n/N: 0.9260
exp(x) - 1: 1.5244
mu/kT: 0.4216
Chemical potential, closed formula: 10.899 meV
Chemical potential, numerical inversion: 10.899 meV
Chemical potential, converted: 4.0053e-04 hartree
Box side for state sum: 100.0 nm
Density from box sum: 1.000000e+13 cm^-2
Boltzmann estimate of mu: -1.99 meV
Zero-temperature estimate of mu: 23.94 meV
Density at which mu = 0, 300 K: 7.485e+12 cm^-2
Temperature at which mu = 0: 400.8 K
mu at 400 K: 0.09 meV
Band-edge occupation f0: 0.6039
Slope dmu/dn: 3.964 meV per 1e12 cm^-2
mu if g were 2: 43.46 meV
mu if g were 8: -13.69 meV
mu for mass 0.45: 15.17 meV
mu for mass 0.55: 7.19 meV
Spin splitting, rough input: 3.0 meV
mu from lower edge with splitting: 12.38 meV
Gap for nonparabolicity, rough input: 1.8 eV
mu with nonparabolicity: 9.51 meV
Side-valley masses, rough input: 0.6, 1.1 electron masses
Side-valley density-of-states mass: 0.812 electron masses
mu with side valleys 200 meV up: 10.83 meV
  share of electrons in side valleys: 0.17 %
mu with side valleys 100 meV up: 7.91 meV
  share of electrons in side valleys: 7.36 %
Oxide relative permittivity, rough input: 3.9
Mean permittivity of surroundings: 2.45
Screening wave number: 9.32 nm^-1
Interaction parameter r_s: 6.88
Statically screened exchange shift of band edge, correlation left out: -9.33 meV
mu from shifted edge with screened exchange: 11.15 meV
Oxide field: 4.64 MV/cm
Oxide breakdown field, rough input: 10.0 MV/cm
every check passed
```
